# Gate pressure and carrier asymmetry in a field-effect slab calculation

A slab doped by a gate carries net charge, and a plane-wave calculation repeats it periodically. If the gate is added as a charged plane and nothing else is done, the periodic images produce a spurious field across the cell. For the charge density of the example below, this field reduces the pull of the gate on the slab to 36% of its true value, and the response of the electrons to the field reduces it further. If the centroid of the slab's net charge lies more than half a period from the gate, the pull even has the wrong sign. If the field is corrected but nothing holds the slab back, relaxation drives the slab onto the gate, and electrons may reach a positive gate first. Replacing the gate by a uniform background removes the pull, but it also leaves a mirror-symmetric slab with equal carriers on both faces, which is not what one gate does.

The field-effect setup of Brumme, Calandra and Mauri cures these faults with a charged gate plane, a dipole sheet and a potential barrier. Its central quantity is the attractive pressure

$$P=2\pi\sigma^2 ,\qquad(1)$$

derived here first from forces and then from the energy of the periodic cell.

## Setup and signs

The algebra is in atomic units, with electron charge $-1$. All densities are averaged over the plane of the slab, and energies and forces are per area. The gate at $z_g$ carries charge $+\sigma$ per area. The slab lies at $z>z_g$, with charge density $\rho_s=\rho_+-n$, where $\rho_+$ is the ionic charge density and $n$ the electron density. The pair is neutral:

$$\int\rho_s\,dz=-\sigma .$$

Positive $\sigma$ means electron doping, negative $\sigma$ hole doping. The total density is $\rho=\rho_s+\sigma\delta(z-z_g)$. The field is $E=-\phi'$, and an electron has electrostatic energy $-\phi$.

The charge is held fixed, the gate is rigid and uniform, and the slab's charge does not overlap it. A barrier $V_b(z)$ acts on electrons alone and covers the gate.

## First derivation: forces between isolated planes

Take one gate and one slab with empty space on both sides. A plane of charge $s$ per area produces a field $2\pi s$ pointing away from it on either side. Adding the planes that make up $\rho$ gives

$$E(z)=2\pi\left[\int_{z'<z}\rho\,dz'-\int_{z'>z}\rho\,dz'\right].$$

Beyond the slab, all charge lies on one side and sums to zero, so $E=0$. In the gap, $\sigma$ lies to the left and $-\sigma$ to the right, so

$$E_{\rm gap}=2\pi[\sigma-(-\sigma)]=4\pi\sigma .\qquad(2)$$

Inside the slab, differentiation of $E(z)$ gives $E'=4\pi\rho_s$. The force on the slab's charge is therefore

$$\int\rho_sE\,dz=\frac1{4\pi}\int E'E\,dz
=\frac1{8\pi}\left[E^2\right]_{\rm gap}^{\rm far}
=\frac{0-(4\pi\sigma)^2}{8\pi}=-2\pi\sigma^2 .\qquad(3)$$

The minus sign means towards smaller $z$, hence towards the gate. Because $\sigma$ enters squared, electron-doped and hole-doped slabs are both attracted.

The factor is $2\pi$ and not $4\pi$ because the field falls from $4\pi\sigma$ to zero within the charge it acts on. Dividing (3) by the charge $-\sigma$ gives a mean field $2\pi\sigma$. This is the field of the gate alone: the slab's own field exerts no net force on the slab. The same remark covers atomic structure within the plane. A uniform gate produces a uniform field on its right, so only the slab's total charge matters.

The remark also shows where (1) fails. If some slab charge lay to the left of the gate, it would feel the gate field with reversed sign, and the force would become $2\pi\sigma\int\rho_s\,\mathrm{sign}(z-z_g)\,dz$. And if the slab sits between two equal gates of charge $\sigma/2$, the fields at its faces are $2\pi\sigma$ and $-2\pi\sigma$. Their squares cancel in (3), so the slab is doped equally but feels no net pressure.

## Second derivation: energy of the periodic cell

Now let the cell have length $L$, with $0<z<L$, and let all charge lie inside it. A plane-wave code omits the zero wave vector of each potential, which is equivalent to adding a neutralizing background. For the gate,

$$\phi_g''=-4\pi\sigma\left[\delta(u)-\frac1L\right],\qquad u=z-z_g,\quad -\frac L2\le u<\frac L2 ,$$

where $u$ is wrapped into one period. The solution with zero average is

$$\phi_g=2\pi\sigma\left(-|u|+\frac{u^2}{L}+\frac L6\right).\qquad(4)$$

Indeed $-|u|$ has second derivative $-2\delta(u)$ and $u^2/L$ has $2/L$. The slope vanishes at $u=\pm L/2$, so the periodic join is smooth. The averages of the three terms are $-L/4$, $L/12$ and $L/6$, which sum to zero. The slab has the opposite background, so the two backgrounds cancel in the total.

**The dipole correction.** The periodic potential $\phi_{\rm per}$ and the isolated potential

$$\phi_{\rm open}(z)=-2\pi\int|z-z'|\rho(z')\,dz'$$

both obey $\phi''=-4\pi\rho$ in the cell. They differ by a linear function. With the dipole moment per area $m=\int z\rho\,dz$ and neutrality,

$$\phi_{\rm open}(L)=-2\pi\int(L-z')\rho\,dz'=2\pi m,\qquad
\phi_{\rm open}(0)=-2\pi m .$$

The isolated potential thus rises by $4\pi m$ across the cell. Periodicity forbids a rise, so the linear function must remove it:

$$\phi_{\rm per}=\phi_{\rm open}-\frac{4\pi m}{L}z+\text{constant}.\qquad(5)$$

Adding the ramp $4\pi mz/L$ restores the isolated solution. The ramp jumps at the cell border, where it represents a dipole sheet. The border lies behind the gate, where the barrier begins, and the electron density must be negligible on both sides of it.

The isolated energy follows from (5), the constant dropping out by neutrality:

$$W_{\rm open}=\frac12\int\rho\,\phi_{\rm open}\,dz
=\frac12\int\rho\,\phi_{\rm per}\,dz+\frac{2\pi m}{L}\int z\rho\,dz
=W_{\rm per}+\frac{2\pi m^2}{L}.\qquad(6)$$

The energy and potential are consistent. A change $\delta n$ gives $\delta m=-\int z\,\delta n\,dz$, so the last term changes by $-\int(4\pi mz/L)\,\delta n\,dz$. This is the electron charge times the full ramp, as self-consistency requires.

**Moving the gate.** Define $d$ as the distance from the gate to the centroid of the slab's net charge:

$$\int(z-z_g)\rho_s\,dz=-\sigma d .$$

Since the gate itself contributes nothing to a moment measured from $z_g$, and the moment of a neutral system does not depend on the origin, $m=-\sigma d$.

Shift the gate while ions, barrier and cell border stay fixed. The electrons readjust, but the total energy is stationary with respect to $n$ at fixed electron number, so to first order only the explicit dependence on $z_g$ counts. It appears in two places. The first is the slab–gate energy $\int\rho_s\phi_g\,dz$. Because $\phi_g$ depends on $z-z_g$, its derivative is

$$\int\rho_s(-\phi_g')\,dz
=2\pi\sigma\int\rho_s\left[1-\frac{2(z-z_g)}L\right]dz
=-2\pi\sigma^2\left(1-\frac{2d}{L}\right).\qquad(7)$$

The bracket holds throughout the slab. For $z-z_g<L/2$ it follows directly from (4). For larger distances $u=z-z_g-L$ is negative, and the slope gives $-1-2u/L=1-2(z-z_g)/L$ again.

The second place is the dipole energy. As $\partial m/\partial z_g=\sigma$,

$$\frac{\partial}{\partial z_g}\frac{2\pi m^2}{L}=\frac{4\pi m\sigma}{L}=-\frac{4\pi\sigma^2d}{L}.\qquad(8)$$

The gate's interaction with its own images is $\pi\sigma^2L/6$ and does not depend on $z_g$. Adding (7) and (8),

$$\frac{dW}{dz_g}=-2\pi\sigma^2+\frac{4\pi\sigma^2d}{L}-\frac{4\pi\sigma^2d}{L}=-2\pi\sigma^2 .\qquad(9)$$

The energy falls as the gate approaches the slab. The force on the gate is $+2\pi\sigma^2$, towards the slab, and the Coulomb reaction on the slab is $-2\pi\sigma^2$. This is (3) again.

Equation (7) by itself is the result without the dipole sheet, for the same charge density. Its error relative to $P$ is $2d/L$. It vanishes as $L\to\infty$ at fixed $d$, but the pull is zero at $d=L/2$ and becomes a repulsion beyond that.

## What the two derivations assume

The force derivation needs zero field beyond the slab and no overlap with the gate. It makes no use of quantum mechanics and does not require the electrons to be in equilibrium: any charge distribution with total $-\sigma$ feels the same pull. It does not show, however, that a periodic calculation reproduces the isolated fields.

The energy derivation supplies that link. It needs all charge inside one cell, negligible density where the ramp jumps, and the energy term in (6) together with the ramp. To equate the derivative of the self-consistent energy with a force, it also needs a stationary electronic state at fixed charge. If the electron number changed during the displacement, the energy exchanged with the charge reservoir would have to be included. The force law (3) would still hold for the charge present at that moment.

Neither derivation contains the polarization of a real dielectric. The barrier imitates the dielectric's short-range repulsion and nothing more. Equation (1) is therefore the pressure of the vacuum-gap setup. If a layer of thickness $t$ and dielectric constant $\epsilon$ fills the gap, the field in it is $4\pi\sigma/\epsilon$ and the field energy is $2\pi\sigma^2t/\epsilon$, so at fixed charge, and neglecting the change of $\epsilon$ under strain, the layer is squeezed by $2\pi\sigma^2/\epsilon$.

## How the barrier carries the pressure

The barrier acts on electrons, whereas a structural relaxation moves ions. The connection is the force balance of the electrons. In a stationary Kohn–Sham state the average momentum is constant, so the total force from the effective potential $v=-\phi+v_{xc}+V_b$ vanishes:

$$\int n\left(-\phi'+v_{xc}'+V_b'\right)dz=0 .$$

The exchange-correlation part drops out. For a local functional with energy per electron $\varepsilon_{xc}(n)$, the potential is $v_{xc}=d(n\varepsilon_{xc})/dn$, so

$$n v_{xc}'=(nv_{xc})'-n'v_{xc}=\left(nv_{xc}-n\varepsilon_{xc}\right)' ,$$

and its integral vanishes because $n$ vanishes on both sides. With $-\phi'=E$ there remains $\int nE\,dz=\int n(-V_b')\,dz$. The force on the ions is then

$$F_{\rm ion}=\int\rho_+E\,dz=\int\rho_sE\,dz+\int nE\,dz
=-P+\int n(-V_b')\,dz .\qquad(10)$$

For a slab with atomic structure in the plane, the products in this section must be formed point by point and then averaged over the plane. The steps are unchanged, and the first term remains $-P$ because the slab's internal Coulomb forces cancel.

The barrier decreases with $z$, so the last term is positive and pushes the slab away from the gate. At the relaxed gap it equals $P$. If $V_0$ is the barrier height and $\bar n_b$ is the density averaged with the weight $-V_b'/V_0$, which is concentrated at the barrier edge, then

$$V_0\bar n_b=2\pi\sigma^2 .\qquad(11)$$

A higher barrier needs less density at its edge. The relaxed gap therefore depends on the chosen barrier, although the pressure does not.

The barrier has a second task when $\sigma>0$. The potential is constant to the left of the gate and rises by $4\pi m=-4\pi\sigma d$ in total, so an electron at the gate has energy $4\pi\sigma d$ below the far vacuum level. Let that vacuum level lie $\Phi$ above the Fermi level. Relative to the Fermi level, the electrostatic energy at the gate is

$$\Phi-4\pi\sigma d .\qquad(12)$$

Once this is negative, a classically allowed region exists at the gate. Without the barrier, electrons leave the slab if a quantum level there also falls below the Fermi level. In the periodic cell the jump of the ramp at the border closes the region behind the gate, so confinement raises the lowest level and the well must be somewhat deeper. In the isolated geometry that region is unbounded, and no such margin exists.

## Where the carriers go

Equation (3) fixes the mean field on the net charge, not the carrier profile. A simple model gives the profile. Let $x$ run from $0$ at the gate-side face to $D$ at the far face, and confine the added density $\Delta n$ between them. Assume weak doping and a local response to the potential change $\delta\phi$ and Fermi-level change $\delta\mu$:

$$\Delta n=\frac{q^2}{4\pi}\left(\delta\phi+\delta\mu\right).$$

Added electrons have charge density $-\Delta n$, so $\delta\phi''=4\pi\Delta n$. Differentiating the response twice gives $\Delta n''=q^2\Delta n$. Differentiating it once gives $\Delta n'=-(q^2/4\pi)E$, and the face fields $4\pi\sigma$ and $0$ become

$$\Delta n'(0)=-q^2\sigma,\qquad \Delta n'(D)=0 .$$

The second condition selects $\cosh[q(D-x)]$, and the first fixes its amplitude:

$$\Delta n(x)=\sigma q\,\frac{\cosh[q(D-x)]}{\sinh(qD)} .\qquad(13)$$

Its integral is $\sigma$. The fraction in the gate-side half is

$$f=\frac{\sinh(qD)-\sinh(qD/2)}{\sinh(qD)}=1-\frac{1}{2\cosh(qD/2)} ,\qquad(14)$$

where $\sinh(qD)=2\sinh(qD/2)\cosh(qD/2)$ was used. For a slab much thinner than the screening length $1/q$, $f\simeq\frac12+(qD)^2/16$, and the carriers spread almost evenly. For a thick slab, $f\simeq1-e^{-qD/2}$, and they form a layer at the gate-side face.

The asymmetry can be isolated by splitting the face fields:

$$(4\pi\sigma,\,0)=(2\pi\sigma,\,-2\pi\sigma)+(2\pi\sigma,\,2\pi\sigma).$$

The first pair belongs to two equal gates of charge $\sigma/2$ and gives the even profile $\sigma q\cosh[q(x-D/2)]/[2\sinh(qD/2)]$. The second is a uniform applied field. It adds no charge in total and shifts carriers towards the gate, through the odd profile $\sigma q\sinh[q(D/2-x)]/[2\cosh(qD/2)]$. Their sum is (13), by the addition formula for $\cosh$.

## A self-consistent slab

The example is a jellium slab of width $8$ Å and density $0.025$ Å$^{-3}$, treated in one-dimensional Kohn–Sham theory with local exchange and Wigner correlation. Bands are parabolic in the plane. The positive background is rigid and stands for the ions, so relaxation here means translation of the whole slab. The parameters $\sigma=0.003$ e/Å$^2$, $L=34$ Å and $V_0=30$ eV are round choices. The doping is strong: $\sigma$ equals $3\times10^{13}$ cm$^{-2}$, and its field is $54$ MV/cm in vacuum. In SiO$_2$, with $\epsilon=3.9$, it would be about $14$ MV/cm, above the usual breakdown field of roughly $10$ MV/cm, so such a density calls for a dielectric of high $\epsilon$ or an electrolyte gate.

**Pressure.** The gap field $4\pi\sigma$ is $0.543$ eV/Å per unit charge. Half of it acts on the net charge on average, so

$$P=0.003\times\frac{0.5429}{2}=8.14\times10^{-4}\ \text{eV/Å}^3,$$

or $0.13$ GPa. The derivative of the self-consistent energy with respect to gate position gives the same value to the printed digits. This tests (9) without using the force formula. The corrected periodic potential was also tested against the explicit isolated Coulomb sum, and the largest difference is $2\times10^{-5}$ eV.

The charge centroid lies $d=10.93$ Å from the gate. Without the dipole sheet, the pull on this same density would be $1-2(10.93)/34=0.357$ of $P$, as the computed force confirms. In a self-consistent calculation without the sheet it would be smaller still, because the spurious field moves carriers to the far face and so increases $d$.

**Balance.** The slab comes to rest with its jellium edge $3.60$ Å from the barrier edge. There (11) gives $\bar n_b=8.14\times10^{-4}/30=2.71\times10^{-5}$ Å$^{-3}$, the computed density. Moving the slab $0.3$ Å closer raises the barrier push to $1.49P$; moving it $0.3$ Å away lowers the push to $0.68P$. The net force restores the gap in both cases.

The forces obtained from energy differences exceed those from (10) by $0.002P$ to $0.005P$. A central difference with step $\delta$ returns $F+F''\delta^2/6$. Here $\delta=0.1$ Å, and the push falls roughly as $e^{-\kappa z}$ with $\kappa=\ln(1.49)/0.3\simeq1.3$ Å$^{-1}$. At the relaxed gap the excess should then be about $1.3^2\times0.1^2/6\simeq0.003$ in units of $P$, as found.

**Leakage.** The far vacuum level is $\Phi=3.00$ eV above the Fermi level, and (12) gives $3.00-0.543\times10.93=-2.93$ eV at the gate. When the barrier is removed in the frozen potential and the levels are refilled, $0.062$ electrons per Å$^2$ appear on the gate side of the barrier edge, about twenty times $\sigma$. This is the first iteration of a barrier-free calculation, not a converged leaked charge, but it shows that the doped slab is not the ground state without the barrier. With the barrier, the density there is $1.5\times10^{-6}$ Å$^{-2}$. The barrier protects only the region it covers, so the criterion must also be met at its edge. That edge lies $8$ Å from the gate, where the electrostatic energy is $-2.93+0.543\times8=1.41$ eV, above the Fermi level. A wider gap or a larger $\sigma$ lowers this value, and once it is negative a classically allowed pocket opens in front of the barrier.

**Asymmetry.** Relative to the neutral slab at the same position, $98\%$ of the added electrons lie in the gate-side half. For hole doping of equal size the share is $97\%$. With $q^2=4k_F/\pi$, the Thomas–Fermi value for a uniform gas with Fermi wave number $k_F$, the slab has $qD=11.8$ and (14) gives $99.7\%$. A slab with $qD=2$ would have only $68\%$. A constant $q$ presumes a metal, whose own electrons screen a small added charge. In a semiconducting layer the screening comes from the added carriers and the dielectric response, and these shares do not carry over.

The linear model describes the share better than the position. Its centroid, from (13), is $\tanh(qD/2)/q\simeq8/11.8=0.68$ Å inside the face. The self-consistent centroids lie outside the jellium edge, by $0.81$ Å for electrons and $0.45$ Å for holes. Both values are taken with the barrier in place, which acts on the density tail of the doped and of the neutral slab, so they depend on the chosen barrier and gap. The model cannot reproduce this, since it confines the carriers between the faces.

The added electrons are centred $14.60-0.81-3.00=10.79$ Å from the gate, slightly less than $d=10.93$ Å. The two distances differ because $d$ refers to the whole net charge, which includes the dipole of the neutral reference slab. That slab also stands beside the barrier, and the sign of the difference corresponds to electrons displaced away from it.

The remaining values are in the numerical output.

## Calculated quantities

```
gate charge density sigma: 0.0030 e/angstrom^2
jellium density: 0.0250 1/angstrom^3
jellium width: 8.0 angstrom
cell length: 34.0 angstrom
gate position: 3.0 angstrom
barrier edge position: 11.0 angstrom
smoothing length of barrier and jellium edges: 0.5 angstrom
barrier height: 30.0 eV
max potential error, periodic+dipole vs open sum: 2.3e-05 eV
energy error, periodic+dipole vs open sum: 1.0e-07 eV/angstrom^2
4 pi sigma: 0.5429 eV/angstrom per unit charge
computed field in gap: 0.5429 eV/angstrom per unit charge
computed field beyond slab: 4.4e-08 eV/angstrom per unit charge
pressure 2 pi sigma^2: 8.1428e-04 eV/angstrom^3
pressure 2 pi sigma^2 converted: 0.1305 GPa
pressure from energy vs gate position: 8.1428e-04 eV/angstrom^3
gate to slab-charge centroid distance d: 10.926 angstrom
pull without dipole sheet / P (same density): 0.3573
relaxed gap, barrier edge to jellium edge: 3.599 angstrom
edge-averaged density at barrier: 2.714e-05 1/angstrom^3
gap 3.299 angstrom: barrier push/P 1.4921, net force/P 0.4921, from energy 0.4970
gap 3.599 angstrom: barrier push/P 1.0000, net force/P -0.0000, from energy 0.0031
gap 3.899 angstrom: barrier push/P 0.6790, net force/P -0.3210, from energy -0.3190
electron doping, share of carriers in gate-side half: 0.9814
hole doping, share of carriers in gate-side half: 0.9655
electron-doping centroid from gate-side jellium edge (inward +): -0.807 angstrom
hole-doping centroid from gate-side jellium edge (inward +): -0.445 angstrom
far vacuum level above Fermi level: 2.999 eV
electrostatic electron energy at gate minus Fermi level: -2.927 eV
electrons on gate side of barrier edge, with barrier: 1.51e-06 1/angstrom^2
same, barrier removed, first iteration: 6.21e-02 1/angstrom^2
linear screening, qD = 11.802: gate-side share 0.9973
linear screening, qD = 2.000: gate-side share 0.6760
```
